# Device-to-Device Spread of Leakage from Growing Breakdown Spots

## Problem

A thin gate oxide is put under constant voltage stress at time $t=0$, when it contains no breakdown spots. The following model describes its leakage.

- Spots are born as a Poisson process of constant rate $r$: in a short interval $dt$ a spot appears with probability $r\,dt$, independently of what happened before.
- A newborn spot carries the current $i_0$. At age $a$ it carries $i_0e^{ga}$, with the same $i_0$ and the same $g>0$ for all spots.
- The spots conduct in parallel and do not influence one another.

Many nominally identical devices are stressed in this way. Let $I(t)$ be the total spot current of one of them, and let $E$, $\mathrm{Var}$ and $\sigma$ denote the mean, variance and standard deviation over the devices.

(a) Find $\sigma_I/E[I]$ at every time $t$ and its value for $gt\gg1$.

(b) Which births cause the spread, and do later births average it away?

(c) How widely spread are the times at which the devices reach a given leakage limit?

(d) Evaluate the answers for a 2.0 nm SiO$_2$ film on silicon, of area 20 µm$^2$, stressed at 2.8 V and 400 K, with $r=0.0050$ s$^{-1}$, $g=0.0010$ s$^{-1}$, $i_0=0.50$ µA and $t=4000$ s. Estimate what the model neglects.

## First estimate by scaling

By the time $t$, about $rt$ spots have been born. If all carried similar currents, the relative spread would be that of a Poisson count, $1/\sqrt{rt}$, and would fall steadily with time. But the currents are far from similar. A spot born at time $s$ carries $i_0e^{g(t-s)}$, which is smaller by the factor $e^{-gs}$ than the current of a spot born at the start. Most of the leakage therefore comes from spots born during the first few growth times $1/g$.

Take the important births to be those in the first interval of length $1/g$. Their expected number is $N\sim r/g$, which does not increase with $t$. Its Poisson fluctuation gives

$$\frac{\sigma_I}{E[I]}\sim\frac1{\sqrt N}\sim\sqrt{\frac gr}.$$

For the example this is $\sqrt{1/5}=0.45$. Since the leakage grows at about the rate $g$, a relative current error $\epsilon$ shifts the time of reaching a limit by about $\epsilon/g$. The spread of these times should thus be about $1/\sqrt{rg}=447$ s. The estimate cannot fix numerical factors, because the edge of the "important" interval was chosen by hand.

## Exact solution

### Mean and variance at any time

Let the births before $t$ occur at times $t_k$. Then

$$I(t)=i_0\sum_{t_k<t}e^{g(t-t_k)} .$$

Both the number $n$ of terms and their sizes are random. We first hold $n$ fixed. The probability of births in small intervals $dt_1,\dots,dt_n$ around ordered times, and none elsewhere in $(0,t)$, is $r^ne^{-rt}dt_1\cdots dt_n$. It does not depend on where the times lie. Dividing by the Poisson probability $e^{-rt}(rt)^n/n!$ gives the constant density $n!/t^n$. This is the density of $n$ independent, uniformly distributed times after sorting. Since a sum does not depend on the order of its terms, the birth times may be treated as independent and uniform on $(0,t)$.

The age $a=t-t_k$ is then also uniform on $(0,t)$. The first two moments of the current of one spot are

$$m_1=\frac{i_0}{t}\int_0^t e^{ga}\,da=\frac{i_0(e^{gt}-1)}{gt},$$

$$m_2=\frac{i_0^2}{t}\int_0^t e^{2ga}\,da=\frac{i_0^2(e^{2gt}-1)}{2gt}.$$

For fixed $n$ the means and the variances of independent terms add:

$$E[I|n]=nm_1,\qquad \mathrm{Var}[I|n]=n(m_2-m_1^2).$$

Now $n$ is allowed to vary. Since $E[I^2|n]=\mathrm{Var}[I|n]+E[I|n]^2$, averaging over $n$ and subtracting $E[I]^2$ gives

$$\mathrm{Var}[I]=E\big[\mathrm{Var}[I|n]\big]+\mathrm{Var}\big[E[I|n]\big].$$

A Poisson number has equal mean and variance, here both $rt$. Hence $E[I]=rt\,m_1$ and

$$\mathrm{Var}[I]=rt(m_2-m_1^2)+rt\,m_1^2=rt\,m_2 .$$

The terms in $m_1^2$ cancel because the number of spots fluctuates as a Poisson number. Inserting the moments,

$$E[I]=\frac{i_0r}{g}(e^{gt}-1),\qquad \mathrm{Var}[I]=\frac{i_0^2r}{2g}(e^{2gt}-1).$$

The squared relative spread follows by division and by writing $e^{2gt}-1=(e^{gt}-1)(e^{gt}+1)$:

$$\frac{\mathrm{Var}[I]}{E[I]^2}=\frac{g}{2r}\,\frac{e^{2gt}-1}{(e^{gt}-1)^2}=\frac g{2r}\,\frac{e^{gt}+1}{e^{gt}-1}.$$

Multiplying numerator and denominator of the last fraction by $e^{-gt/2}$ turns it into a hyperbolic cotangent, so that

$$\boxed{\frac{\sigma_I}{E[I]}=\sqrt{\frac g{2r}\coth\frac{gt}2}\;\longrightarrow\;\sqrt{\frac g{2r}}\quad(gt\gg1).}$$

For large $gt$, $\coth(gt/2)\approx1+2e^{-gt}$, and the square root exceeds its limit by the fraction $e^{-gt}$. In the opposite limit, $gt\ll1$, $\coth(gt/2)\approx2/(gt)$ and the result becomes $1/\sqrt{rt}$. The spots have then hardly grown, and the spread is that of their number.

### The frozen amplitude

To see where the spread comes from, remove the common growth factor:

$$Z(t)=\frac{I(t)e^{-gt}}{i_0}=\sum_{t_k<t}e^{-gt_k}.$$

Each birth adds a positive term, and later births add smaller ones. As $t\to\infty$, $Z(t)$ rises to a limit $W$, whose mean $r/g$ is finite. Each device thus has its own number $W$, and its late leakage is $i_0We^{gt}$. The spread is a difference between devices, not a noise in time within one device.

The result $\mathrm{Var}=rt\,m_2$ says that a birth at time $s$ with weight $w(s)$ contributes to the variance at the rate $r\,w(s)^2$. The same argument applies to any interval of birth times, so

$$\mathrm{Var}[Z(s)]=r\int_0^s e^{-2gu}du=\frac r{2g}(1-e^{-2gs}),\qquad \mathrm{Var}[W]=\frac r{2g}.$$

Births before $s$ supply the fraction $1-e^{-2gs}$ of the final variance. Births in separate intervals are independent, so $W=Z(t)+R$, where the remainder $R$ is independent of $Z(t)$. The covariance of $Z(t)$ and $W$ is then $\mathrm{Var}[Z(t)]$, and their correlation is

$$\frac{\mathrm{Var}[Z(t)]}{\sqrt{\mathrm{Var}[Z(t)]\,\mathrm{Var}[W]}}=\sqrt{1-e^{-2gt}} .$$

This answers (b). Early births fix the spread. Later ones are numerous, but their currents are too small beside the old ones to average it away.

### Shape of the distribution

For fixed $n$, the average of $e^{uZ}$ is $\varphi^n$, with $\varphi=t^{-1}\int_0^t\exp(ue^{-gs})ds$. Averaging over the Poisson number gives

$$E[e^{uZ}]=\sum_{n=0}^\infty e^{-rt}\frac{(rt\varphi)^n}{n!}=e^{rt(\varphi-1)} .$$

Its logarithm, expanded in powers of $u$, is

$$\ln E[e^{uZ}]=r\int_0^t\left(e^{ue^{-gs}}-1\right)ds=\sum_{j=1}^\infty\frac{u^j}{j!}\,r\int_0^te^{-jgs}ds .$$

The coefficients of $u^j/j!$ are the cumulants. For $t\to\infty$ they become $\kappa_j=r/(jg)$. The skewness of $W$ is therefore

$$\frac{\kappa_3}{\kappa_2^{3/2}}=\frac{r/(3g)}{(r/2g)^{3/2}}=\frac{2\sqrt2}{3}\sqrt{\frac gr}.$$

The distribution has a longer tail towards high leakage, and becomes symmetric as $r/g$ grows. A Gaussian with the right mean and variance misses this tail at moderate $r/g$.

### Time to reach a leakage limit

Let the limit $I_c$ be reached late, so that $I_c=i_0We^{gt_c}$. Then

$$t_c=\frac1g\ln\frac{I_c}{i_0W}.$$

Write $W=(r/g)(1+\epsilon)$, where $\epsilon$ has mean zero and variance $g/(2r)$. For $r\gg g$, $\epsilon$ is small and

$$t_c=\frac1g\ln\frac{gI_c}{ri_0}-\frac1g\ln(1+\epsilon)\approx\frac1g\ln\frac{gI_c}{ri_0}-\frac{\epsilon}{g}+\frac{\epsilon^2}{2g}.$$

To leading order the standard deviation is that of $\epsilon/g$:

$$\sigma_{t_c}\approx\frac1g\sqrt{\frac g{2r}}=\frac1{\sqrt{2rg}} .$$

The quadratic term delays the mean crossing by about $E[\epsilon^2]/(2g)=1/(4r)$.

For $r\ll g$ this expansion fails. The second spot then typically follows the first by a time of order $1/r\gg1/g$, and its current is negligible beside that of the first. The crossing time is $t_1+g^{-1}\ln(I_c/i_0)$, where $t_1$ is the exponentially distributed time of the first birth, with standard deviation $1/r$. To leading order $\sigma_{t_c}\approx1/r$. The boxed formula still holds in this regime, but it then describes a very skewed distribution, for which mean and standard deviation are a poor summary.

## Numbers for the oxide

Here $r/g=5.00$, $gt=4.00$, and $rt=20.0$ spots are expected. With $e^4=54.6$ and $e^8=2981$,

$$E[I]=0.50\times5\times53.6\ \text{µA}=134\ \text{µA},$$

$$\sigma_I=0.50\sqrt{2.5\times2980}\ \text{µA}=43.2\ \text{µA}.$$

The relative spread is 0.322. The long-time limit is $\sqrt{1/10}=0.316$, and the excess of 1.8 % agrees with $e^{-4}=0.018$.

As a separate check, 60000 devices were simulated by drawing birth times from exponential waiting times and adding the spot currents. Their relative spread is 0.323 at 4000 s. At 1000 s it is 0.466, where the formula gives 0.465.

Births in the first $1/(2g)=500$ s, of which 2.5 are expected, supply 63 % of the variance of $W$, both by the formula and in the simulation. The scaled leakage at 1000 s already has a correlation of 0.93 with $W$, again by both routes. The skewness is 0.42 by the formula and 0.415 in the simulation.

With the limit set at 134 µA, the simulated crossing times have a standard deviation of 339 s, against $1/\sqrt{2rg}=316$ s. The simulated value has a sampling uncertainty of 1 to 2 s, and the leading-order formula is 6 to 7 % low at $r/g=5$. At $r=0.05$ s$^{-1}$, with $g$ unchanged, the two values are 100.9 s and 100.0 s. The mean crossing time for the original rates is 4052 s, although the mean leakage reaches the limit at 4000 s. To compare this with the expansion, note that the late form $i_0We^{gt}$ also counts spots not yet born, with the mean current $i_0r/g=2.5$ µA. Adding this mean to $I_c$ moves the reference time $g^{-1}\ln[gI_c/(ri_0)]$ from 3982 s to 4000 s. The expected delay $1/(4r)=50$ s then accounts for most of the remaining difference.

## Comparison of estimate and solution

| Quantity | Scaling | Solution |
|---|---|---|
| Late relative spread | $\sqrt{g/r}=0.45$ | $\sqrt{g/(2r)}=0.316$ |
| Spread of crossing times | 447 s | 316 s (simulated 339 s) |

The scaling argument gives the right dependence on $r$ and $g$ and the right independence of $t$, but is too large by $\sqrt2$. The factor comes from the gradual fall of the weights. For $N$ equal spots, with $N$ a Poisson number, the squared mean divided by the variance is the expected number of spots. For the actual weights the same ratio is

$$N_{\rm eff}=\frac{(r/g)^2}{r/(2g)}=\frac{2r}g .$$

The exponential weights thus act like equal weights over an interval $2/g$, twice the length guessed. In the example $N_{\rm eff}=10$. The count of all 20 spots would have given $1/\sqrt{20}=0.22$, which is too small because the spots are far from equal: the half of the expected births that occur after 2000 s carry only 12 % of the mean current, and the earlier ones differ among themselves by up to a factor $e^2$.

## Where the result fails

**Unequal starting currents.** If each $i_0$ is multiplied by an independent random factor of mean 1 and standard deviation $c$, $m_1$ is unchanged and $m_2$ gains the factor $1+c^2$. The relative spread is multiplied by $\sqrt{1+c^2}$. For $c=0.5$ it rises from 0.322 to 0.360.

**Unequal growth rates.** Let each spot have its own Gaussian growth rate of mean $g$ and standard deviation $d$. Averaging $e^{ga}$ and $e^{2ga}$ over this distribution replaces them by $e^{ga+d^2a^2/2}$ and $e^{2ga+2d^2a^2}$, so that

$$\frac{\mathrm{Var}[I]}{E[I]^2}=\frac{\int_0^te^{2ga+2d^2a^2}da}{r\left(\int_0^te^{ga+d^2a^2/2}da\right)^2}.$$

At late times both integrals are dominated by ages near $t$, and the ratio grows essentially as $e^{d^2t^2}$. There is no constant limit, because rare fast spots come to dominate. For $d=0.2g$ the relative spread is 0.438 at 4000 s (simulated 0.436), and the formula gives 1.15 at 8000 s. The last number shows the trend and does not describe a device, since a spot of average growth rate born at the start would by then carry 1.5 mA, far above the saturation level estimated next.

**Saturation.** A narrow conducting path may be limited to roughly one conductance quantum, $2e^2/h$, or 217 µA at 2.8 V. The oldest possible spot carries 27.3 µA at 4000 s. Replacing each spot current $i$ by $i/(1+i/217\ \text{µA})$ lowers the relative spread to 0.316. That this equals the long-time limit is a coincidence: the value depends on the saturation current, which does not enter the limit. The long-time result needs a window in which $gt\gg1$ while the oldest spots are still unsaturated. Saturation matters more when the growth rates differ: for $d=0.2g$ the smooth form above lowers the spread at 4000 s from 0.438 to 0.386. The size of this drop depends on the assumed form, which already reduces currents well below 217 µA; a sharp cap at 217 µA gives about 0.43.

## The model beside a real oxide

Gradual growth of leakage after the first breakdown is known in SiO$_2$ films of a few nanometres, and the model idealizes it. The values of $r$, $g$ and $i_0$ are rough choices for accelerated stress; the nominal field of 14 MV/cm and the twenty spots on 20 µm$^2$ are far from normal operation. The other neglected effects were estimated one at a time, the rest of the model being held fixed. A trapezoidal-barrier tunnelling formula (3.1 eV, 0.42 electron masses, all 2.8 V across the oxide) gives a steady background of 5.3 µA, which lowers the relative spread to 0.310. This background is uncertain by a factor of several, since it depends exponentially on the assumed mass and oxide voltage; values from 1 to 16 µA give spreads from 0.32 to 0.29. A birth rate rising as $t^{0.3}$, with 20 spots still expected, raises it to 0.336. Self-heating, for a heat source of 30 nm radius on silicon with the bulk conductivity 100 W/(m K), would warm the oldest spot by 6.4 K at its unheated current of 27.3 µA. Bulk conduction underestimates the warming of a source no larger than the phonon mean free path: a ballistic correction gives about 12 K for a path of 30 nm and 24 K for 100 nm, so the radii quoted here are effective values. Letting the warming speed up the growth of each spot, with an activation energy of 0.50 eV, gives a relative spread of 0.337. This value depends strongly on the assumed radius, because the feedback runs away. At 30 nm the oldest spot reaches 217 µA at about 4900 s, and at 10 nm before 4000 s. With saturation included, the spread is not monotonic in the radius: it is 0.39 for 10 nm, 0.55 for 7.8 nm, 0.47 for 5 nm and 0.39 for 3.2 nm. A series resistance of 50 Ω drops 6.7 mV at the mean leakage and slows growth by about 5 % if the growth rate changes by a factor $e$ per 1/8 V; since it slows the leakiest devices most, it lowers the relative spread to about 0.307. If both rates have the activation energy of 0.50 eV, a device 1 K warmer leaks 16 % more on average, so temperature control matters: a standard deviation of 1 K between devices raises the relative spread to 0.36, and one of 2 K to 0.46. The effects able to move the result most are unequal growth rates (from 0.322 to 0.438 for the assumed 20 % variation, or 0.386 with saturation), unequal starting currents (0.360 for $c=0.5$, about 0.46 for $c=1$), self-heating of a narrow spot, and temperature differences between devices; their order depends on the assumed parameters.

If spots are born independently over the area, $r$ is proportional to area, and the late relative spread falls as the inverse square root of area. At a fixed time the same rule holds for unequal growth rates and for saturating spots, because the squared relative spread of independent spots is always proportional to $1/r$. It fails if the devices differ in temperature, or in any other quantity shared by all spots of a device such as oxide thickness or voltage, since that adds a spread which does not fall with area. If $r$ varies by 20 % between devices, four times the area takes the spread from 0.38 to 0.26 rather than to 0.19. It also fails when a fixed series resistance couples the spots: with 50 Ω, four times the area takes the spread from 0.307 to 0.136 rather than to 0.153. The numerical output lists the parameter values used here.

## Table of computed values

```
oxide thickness: 2.0 nm
device area: 20 um2
stress voltage: 2.8 V
oxide field: 14.0 MV/cm
temperature: 400 K
birth rate r: 0.0050 1/s
growth rate g: 0.0010 1/s
starting current i0: 0.50 uA
observation time: 4000 s
r/g: 5.00 (no unit)
g t: 4.00 (no unit)
expected number of spots: 20.0
mean leakage: 134.00 uA
sd of leakage: 43.16 uA
relative sd, long-time limit: 0.3162
relative sd, law at 1000 s: 0.4652
relative sd, simulated at 1000 s: 0.4658
relative sd, law at 4000 s: 0.3221
relative sd, simulated at 4000 s: 0.3229
simulated devices: 60000
early span 1/(2g): 500 s
variance share of early span, formula: 0.632
variance share of early span, simulated: 0.634
correlation of I(1000 s) with W, formula: 0.9299
correlation of I(1000 s) with W, simulated: 0.9307
skewness of W, formula: 0.422
skewness of W, simulated: 0.415
leakage limit for crossing: 134.00 uA
mean crossing time, simulated: 4052 s
sd of crossing time, simulated: 339 s
sd of crossing time, estimate: 316 s
same at r = 0.05 1/s, simulated: 100.9 s
same at r = 0.05 1/s, estimate: 100.0 s
start-current spread 0.5: rel. sd 0.3601
growth-rate spread 0.2: rel. sd 0.4377
same, simulated: 0.4361
same, at 8000 s without saturation: 1.1530
tunnel barrier 3.1 eV, mass 0.42 m_e
tunnel current density: 26.3 A/cm2
tunnel background: 5.25 uA
relative sd with tunnel background: 0.3099
current of a spot born at t=0: 27.3 uA
one-quantum spot current: 216.9 uA
relative sd with spot saturation: 0.3162
rising births, exponent 1.3: rel. sd 0.3358
activation energy, both rates: 0.50 eV
Si conductivity 100 W/(m K)
heat-source radius 30 nm
heating of oldest spot: 6.4 K
its growth-rate increase: 26 %
relative sd with self-heating: 0.3371
series resistance: 50 ohm
series voltage drop: 6.7 mV
voltage acceleration of growth: 8 1/V
growth slowed by series drop: 5.2 %
mean leakage change for +1 K: 16.2 %
```
